\section*{Dynamic range of a double-dilution line}

\subsection*{Statement}

A source flow $F_s$ carrying a precursor at mole fraction $y$ is mixed with a dilution flow $F_d$ of pure carrier gas. An injection controller sends the part $F_i$ of the mixture to the reactor, and the rest is vented. The precursor delivery is
\begin{equation}
n = y\,F_i\,\frac{F_s}{F_s+F_d}.
\label{eq:delivery}
\end{equation}
Let each of the three controllers have turndown $R>1$, let source and dilution have the same full scale $S$, and let the injection full scale $I$ satisfy $I\le S(1+1/R)$. Then the deliveries fill the whole interval from $n_{\min}$ to $n_{\max}$, with
\begin{equation}
n_{\max}=\frac{yIR}{R+1},\qquad
n_{\min}=\frac{yI}{R(R+1)},\qquad
\frac{n_{\max}}{n_{\min}}=R^2 .
\label{eq:result}
\end{equation}
Direct injection of the same source gas through one controller of turndown $R$ spans the ratio $R$.

\subsection*{Premises and conventions}

\begin{enumerate}
\item All flows are molar flows. A flow quoted as a standard volume per minute is converted with the ideal-gas law at a stated reference pressure and temperature.
\item Turndown $R$ means that a controller of full scale $X$ can be set to any flow from $X/R$ to $X$. The dilution controller stays within this range and is not shut.
\item The line is in steady state and the gases are fully mixed before the injection controller. The precursor neither reacts nor adsorbs in the line.
\item The vent removes the excess mixture, and no gas enters through it:
\begin{equation}
F_v=F_s+F_d-F_i\ge 0 .
\label{eq:vent}
\end{equation}
\end{enumerate}

\subsection*{Proof}

\paragraph{Delivery.} Let $x$ be the precursor mole fraction after mixing. In steady state the precursor entering the mixing point equals the precursor leaving it:
\begin{equation}
yF_s=x\,(F_s+F_d)\quad\Longrightarrow\quad x=y\,\varphi,\qquad \varphi=\frac{F_s}{F_s+F_d}.
\label{eq:balance}
\end{equation}
The injected and vented streams both have this composition, so the reactor receives $n=xF_i$, which is \eqref{eq:delivery}.

\paragraph{Range of the dilution factor.} The partial derivatives of $\varphi$ are
\begin{equation}
\frac{\partial\varphi}{\partial F_s}=\frac{F_d}{(F_s+F_d)^2}>0,\qquad
\frac{\partial\varphi}{\partial F_d}=-\frac{F_s}{(F_s+F_d)^2}<0 .
\label{eq:derivatives}
\end{equation}
Hence $\varphi$ is largest at full source flow and least dilution flow, and smallest at least source flow and full dilution flow:
\begin{equation}
\varphi_{\max}=\frac{S}{S+S/R}=\frac{R}{R+1},\qquad
\varphi_{\min}=\frac{S/R}{S/R+S}=\frac{1}{R+1}.
\label{eq:phi}
\end{equation}
Their ratio is $R$. Although two controllers take part in the dilution, together they contribute one factor $R$.

\paragraph{Extremes of the delivery.} Both factors of $n=yF_i\varphi$ are positive, so
\begin{equation}
y\,\frac{I}{R}\,\varphi_{\min}\le n\le y\,I\,\varphi_{\max}.
\label{eq:bounds}
\end{equation}
Both bounds are reached if the corresponding settings satisfy \eqref{eq:vent}. In both settings the mixture flow is
\begin{equation}
M=S+\frac{S}{R}=S\left(1+\frac1R\right).
\label{eq:mixture}
\end{equation}
By premise $I\le M$, so the vent flow is non-negative at $F_i=I$ and at $F_i=I/R$. Inserting \eqref{eq:phi} into \eqref{eq:bounds} gives the two deliveries in \eqref{eq:result}, and their quotient is $R^2$.

\paragraph{No gaps.} Every delivery between the extremes can be set while the mixture flow stays at $M$. For $n_{\max}/R\le n\le n_{\max}$, choose
\begin{equation}
F_s=S,\qquad F_d=\frac SR,\qquad F_i=\frac{n(R+1)}{yR}.
\label{eq:upper}
\end{equation}
Here $F_i$ runs from $I/R$ to $I$. For $n_{\min}\le n\le n_{\max}/R$, choose
\begin{equation}
F_i=\frac IR,\qquad F_s=\frac{nRM}{yI},\qquad F_d=M-F_s .
\label{eq:lower}
\end{equation}
Here $F_s$ runs from $S/R$ to $S$, and $F_d$ runs from $S$ to $S/R$. All flows lie within their controllers' ranges, and $F_v=M-F_i\ge M-I\ge0$. Substitution into \eqref{eq:delivery} returns $n$ in both cases.

\paragraph{Direct injection.} Without dilution the mole fraction at the controller is $y$, so $n=yF_i$. This runs from $yI/R$ to $yI$, a ratio $R$. Double dilution therefore widens the range by the factor $R$, while its upper end is lower than that of direct injection by the factor $R/(R+1)$. $\square$

\subsection*{Two changes of premise}

\paragraph{Unequal full scales.} Let the dilution controller have full scale $\rho S$ with $\rho>0$. The extreme dilution factors become $1/(1+\rho/R)$ and $1/(1+\rho R)$. With the injection range included,
\begin{equation}
\frac{n_{\max}}{n_{\min}}=R\,\frac{1+\rho R}{1+\rho/R}=\frac{R^2(1+\rho R)}{R+\rho}.
\label{eq:rho}
\end{equation}
The vent condition at the upper extreme is $I\le S(1+\rho/R)$. It implies the condition at the lower extreme, because
\begin{equation}
\frac IR\le S\left(\frac1R+\frac{\rho}{R^2}\right)<S\left(\frac1R+\rho\right).
\end{equation}
The ratio grows with $\rho$, since
\begin{equation}
\frac{\partial}{\partial\rho}\,\frac{R^2(1+\rho R)}{R+\rho}=\frac{R^2(R^2-1)}{(R+\rho)^2}>0 .
\label{eq:slope}
\end{equation}
It rises from $R$ for $\rho\to0$ through $R^2$ at $\rho=1$ towards $R^3$ for $\rho\to\infty$. A dilution controller larger than the source controller thus extends the range beyond $R^2$.

\paragraph{Dilution shut off.} Suppose that $F_d=0$ is also allowed and that $I\le S$. With $F_s=S$ the line then delivers $n=yF_i$, from $yI/R$ to $yI$. This interval overlaps the one in \eqref{eq:result} if $R^2\ge R+1$. The combined range is then free of gaps and spans $yI/n_{\min}=R(R+1)$.

\subsection*{Illustration: disilane for n-type GaAs}

Consider a model line with $R=$ 50 that supplies disilane, Si$_2$H$_6$, in hydrogen at an assumed mole fraction $y=$ 10⁻⁵. The assumed full scales are 500 cm$^3$ per minute for source and dilution and 100 cm$^3$ per minute for injection, as standard volumes at 101325 Pa and 273.15 K. The injection full scale is below $M$, as the result requires.

To express delivery as doping, let the GaAs layer grow by an assumed 50 nm per minute over an assumed area $A$ of 20 cm$^2$. A fixed fraction $\eta$ of the delivered silicon atoms, assumed to be 0.01, enters the layer. Each incorporated atom is assumed to be an ionised donor, with no other dopant present. With two silicon atoms per molecule and growth rate $g$, the electron concentration is
\begin{equation}
N=\frac{2\eta N_A n}{A g},
\label{eq:doping}
\end{equation}
where $N_A$ is the Avogadro constant. Since $N$ is proportional to $n$, it spans the same ratio. The extremes are:

\begin{center}
\begin{tabular}{lcc}
\hline
Setting & $n$ (mol per minute) & $N$ (cm$^{-3}$)\\
\hline
Double dilution, highest & 4.37 × 10⁻⁸ & 5.27 × 10¹⁸\\
Double dilution, lowest & 1.75 × 10⁻¹¹ & 2.11 × 10¹⁵\\
Direct injection, highest & 4.46 × 10⁻⁸ & 5.37 × 10¹⁸\\
Direct injection, lowest & 8.92 × 10⁻¹⁰ & 1.07 × 10¹⁷\\
\hline
\end{tabular}
\end{center}

The double-dilution line spans a ratio of 2500, and direct injection spans 50.

A layer with $N=$ 10¹⁶ cm$^{-3}$ lies below the direct-injection range but within the double-dilution range. Equation \eqref{eq:doping} gives the required delivery, 8.30 × 10⁻¹¹ mol per minute, and \eqref{eq:lower} gives the settings: injection 2, source 47.5 and dilution 463 cm$^3$ per minute. The vent then carries 508 cm$^3$ per minute. These concentrations are those of the model line and layer.